# Finding hexagonal layers and stacking faults in silicon by common-neighbour analysis

## What symmetry leaves to be decided

View a diamond crystal along [111] as a stack of double layers. The atoms of each layer project onto one of three sets of sites, A, B or C, and adjacent layers have different letters. Suppose that an atom's surroundings matter only as far as the layers directly above and below. They are then fixed by three letters, such as A-B-C or A-B-A.

Most of this information is only a choice of origin and orientation. A lateral shift turns A, B, C into B, C, A. A half turn about the normal through an A site exchanges B and C. These operations can bring any middle letter to A and the letter below to B. One question remains: is the letter above C or B? The answer is one binary label:

- **c** (cubic), if the two outer letters differ;
- **h** (hexagonal), if they agree.

Scale adds a second restriction. The label must not change when the crystal expands uniformly, so a distance cutoff must be a pure number times a length taken from the crystal. We use a length measured at the atom itself, which keeps the label local. We therefore seek a count of contacts, with a relative cutoff, that reads this one bit without knowing the layers in advance.

## Thirteen atoms by hand

Place one atom at the origin of a close-packed stack and take its neighbour distance as the unit of length. Its twelve neighbours are:

- six in its own plane, $P_0,\dots,P_{300}$, at distance 1 and at angles $0^\circ,60^\circ,\dots,300^\circ$;
- three above, $U_{30},U_{150},U_{270}$, at lateral distance $1/\sqrt3$ and height $\sqrt{2/3}$;
- three below, at the same lateral distance and height $-\sqrt{2/3}$.

In the h case the lower three lie directly under the upper three: $L_{30},L_{150},L_{270}$. In the c case they are turned by $60^\circ$: $L_{90},L_{210},L_{330}$.

Two of the twelve are in contact if their distance is 1. For an in-plane and an upper atom separated by angle $\phi$,

$$r^2=1+\tfrac13-\tfrac{2}{\sqrt3}\cos\phi+\tfrac23=2-\tfrac{2}{\sqrt3}\cos\phi .$$

The possible angles $30^\circ,90^\circ,150^\circ$ give $r^2=1,2,3$, so only $30^\circ$ is a contact. In-plane atoms touch when $60^\circ$ apart; the other in-plane distances are $\sqrt3$ and 2. The three upper atoms touch one another, as do the three lower ones. An upper and a lower atom differ in height by $2\sqrt{2/3}$, so $r^2\ge 8/3$ and they never touch. The shortest non-contact distance is thus $\sqrt2$ in both cases.

Common-neighbour analysis gives each neighbour three digits: the number of neighbours it shares with the central atom, the number of contacts among those shared atoms, and the number of contacts in the longest continuous chain they form.

**An upper atom.** $U_{30}$ touches $U_{150},U_{270},P_0,P_{60}$. Among these four the contacts are $U_{150}U_{270}$ and $P_0P_{60}$. They have no atom in common, so the longest chain is one contact and the signature is 421. The lower layer played no part, so this holds in both cases. By reflection it also holds for the lower atoms.

**An in-plane atom, case c.** $P_0$ touches $P_{60},P_{300},U_{30},L_{330}$. The contacts among them are $P_{60}U_{30}$ and $P_{300}L_{330}$, again disjoint: 421.

**An in-plane atom, case h.** $P_0$ touches $P_{60},P_{300},U_{30},L_{30}$. The contacts are $P_{60}U_{30}$ and $P_{60}L_{30}$. They meet at $P_{60}$ and form a chain of two: 422.

The other in-plane atoms follow by threefold rotation and vertical reflection. The result is

$$\text{c}:\;12\times421,\qquad \text{h}:\;6\times421+6\times422 .$$

The six 422 neighbours are the ones in the layer plane. They will later reveal the orientation of a fault.

## From close packing to diamond

Let $a$ be the cubic lattice parameter. The first and second neighbour distances and the spacing of double layers are

$$d_1=\frac{\sqrt3}{4}a,\qquad d_2=\frac{a}{\sqrt2},\qquad t=\frac{a}{\sqrt3}=\frac43d_1 .$$

Here a double layer means two planes with the same letter, a lower plane A and an upper plane a, separated by $d_1$ and joined by bonds along the normal. The next double layer starts $t-d_1=d_1/3$ higher. The bonds across this narrow gap are slanted, with lateral extent $d_2/\sqrt3$. Their squared length is

$$\frac{d_2^2}{3}+\frac{d_1^2}{9}=\frac{a^2}{6}+\frac{a^2}{48}=\frac{3a^2}{16}=d_1^2,$$

as it must be.

The four nearest neighbours cannot give the label, because they form the same regular tetrahedron in both structures. We go one bond further. Start from an atom in a lower plane:

1. One bond leads straight up to its partner. From there three slanted bonds lead up to three atoms in the lower plane of the next layer.
2. Three slanted bonds lead down to the upper plane of the layer below. From each atom reached, the vertical bond leads down to one atom in that layer's lower plane, which gives three atoms.
3. From each of the same three atoms, two other slanted bonds lead back up to the starting plane. The three triangles involved share only the starting atom, so this gives $3\times2=6$ different atoms.

The total is $3+3+6=12$, all in lower planes. Starting from an upper plane gives the same result upside down. These twelve second neighbours are the cluster worked out by hand, with unit length $d_2$; indeed $t/d_2=\sqrt{2/3}$. The label therefore follows from the letters $s_i$ of the double layers:

$$\text{layer }i\text{ is h}\iff s_{i-1}=s_{i+1}.$$

For example, the repeating stack ABCB of the 4H polytype has the labels hchc.

The label also has a meaning in terms of bonds. The three slanted bonds at the lower end of a vertical bond point towards sites of letter $s_{i-1}$, and those at its upper end towards $s_{i+1}$. If the letters agree, the two sets coincide when viewed along the bond, which is then eclipsed. A slanted bond is always staggered in such a stack, because inversion through its midpoint exchanges the bonds at its two ends. A hexagonal atom therefore has one eclipsed bond and a cubic atom none. Six random periodic stacks of 14 double layers were labelled in three ways: by common neighbours, by letters and by dihedral geometry. The labels agreed for every atom.

## The general procedure

For each atom:

1. Find its four nearest neighbours, and theirs. If the atom is missing from the list of any of its neighbours, leave it unclassified.
2. Add successive bond vectors and discard the four returns to the start. Twelve vectors remain.
3. Let $\langle d\rangle$ be their mean length. Call two of the twelve atoms in contact if their distance is below $\kappa\langle d\rangle$, with
$$\kappa=\frac{1+\sqrt2}{2}=1.2071 .$$
This is midway between the contact distance 1 and the next distance $\sqrt2$. In ideal silicon the cutoff is 0.4635 nm.
4. Find the twelve signatures. Assign c or h if they match one of the two sets above; otherwise leave the atom unclassified.

Matrix products do the counting. Let $A_{jk}=1$ if atoms $j$ and $k$ of the twelve are in contact, and 0 otherwise, with $A_{jj}=0$. The neighbours that $j$ shares with the centre number $\sum_kA_{jk}$. Define

$$D_{jk}=A_{jk}\sum_lA_{jl}A_{lk}.$$

If $k$ is one of the shared atoms, $D_{jk}$ counts the other shared atoms that touch $k$. Summing over $k$ counts each contact from both ends, so there are $\frac12\sum_kD_{jk}$ contacts. When there are two, they form a chain if and only if one atom belongs to both, so the chain length is $\max_kD_{jk}$.

For $P_0$ in case h, the entries for $P_{60},U_{30},L_{30},P_{300}$ are 2, 1, 1, 0. Half their sum is 2 and their maximum is 2: signature 422. In case c all four entries are 1, which gives 421.

## Why the second neighbours are reached through bonds

One might instead sort all atoms by distance and take numbers 5 to 16. Near a hexagonal layer this is fragile. Let layer $i$ be h. The upper plane of layer $i-1$ lies $d_1/3$ below the lower plane of layer $i$, and the lower plane of layer $i+1$ lies $4d_1/3$ above it. Since $s_{i-1}=s_{i+1}$, atoms of these two planes stand directly over one another at distance

$$\frac{d_1}{3}+\frac{4d_1}{3}=\frac53d_1=0.3919\ \text{nm}.$$

This is only 2% more than $d_2=0.3840$ nm. In a cubic crystal the third distance is 0.4502 nm. A small displacement can thus put an atom of the wrong sublattice among numbers 5 to 16. The path along bonds excludes it, because two bonds lead back to the same sublattice.

## The intrinsic fault

Take the stack ABCABCABCABC and remove the seventh double layer:

$$\text{ABCABC}\,|\,\text{BCABC}.$$

The last C before the cut lies between B and B, so it is h. The B after the cut lies between C and C, so it is h too. All other layers have different letters on their two sides. With periodic repetition the labels are

ccccchhcccc.

The intrinsic fault is two adjacent hexagonal double layers.

Slip gives the same fault without removing atoms. Cut the perfect stack through a narrow gap and shift the upper part by a partial Burgers vector of length $a/\sqrt6=0.2217$ nm, in the sense that advances every letter by one. Then ABCABC|ABCABC becomes ABCABC|BCABCA. The sequence at the cut is as before, and the computed labels are ccccchhccccc.

The word "bilayer" needs care here. The four hexagonal planes are separated by 0.2351, 0.0784 and 0.2351 nm: wide, narrow, wide. Grouped across the wide gaps, as here, they are two complete double layers. If a bilayer is instead taken to be two planes across a narrow gap, the same atoms fill one bilayer and half of each of its neighbours. The statement "two adjacent hexagonal bilayers" is true for the first grouping.

Two other defects show why adjacency matters. Inserting a layer gives ABCABC|B|ABCABC. Now C lies between B and B, the inserted B between C and A, and the next A between B and B. The pattern is hch, the extrinsic fault. A twin boundary, as in ABCBA, has a single h layer. Intrinsic and extrinsic faults contain the same number of hexagonal atoms, so a count alone cannot tell them apart.

## Recovering the fault from coordinates

Suppose that the orientation is unknown. Collect the 422 neighbour vectors $\mathbf v$ of all hexagonal atoms and form

$$M=\sum\mathbf v\mathbf v^{\mathsf T}.$$

For one ideal atom the six vectors form a regular hexagon of radius $d_2$. Along any in-plane unit vector the sum of squared components is $d_2^2\sum\cos^2\phi=3d_2^2$, and along the normal it is zero. The eigenvector of $M$ with the smallest eigenvalue is therefore the fault normal $\mathbf n$, up to sign. This requires all faults in the sample to be parallel.

At each hexagonal atom choose the bond most nearly along $\mathbf n$. The choice is clear, since the cosines have magnitude 1 for the vertical bond and $1/3$ for the others. If the fault meets a periodic boundary of the cell along $\mathbf n$, first shift all atoms and wrap them back so that it lies inside; otherwise a layer may be split or the separation measured the long way round. A shift suffices only if two cell vectors lie in the fault plane; if they do not, wrapping places the same layer at several heights, and the cell must first be rechosen. Project the bond midpoints on $\mathbf n$ and group them by height. Each group is one hexagonal double layer. If there are exactly two groups, a separation of one spacing $t$ identifies an intrinsic fault, and two spacings an extrinsic one. Longer runs of hexagonal layers need the whole sequence of labels.

The example is silicon with $a=0.543$ nm, 11 double layers and $6\times6$ surface cells, hence $11\times2\times36=792$ atoms, turned to an arbitrary orientation. The procedure finds the imposed normal, 144 hexagonal atoms and a separation of 1.000 spacings. The extrinsic fault also has 144 hexagonal atoms, but a separation of 2.000.

The count gives the fault area. A surface cell has sides $d_2$ at $60^\circ$ and area

$$S=\frac{\sqrt3}{2}d_2^2=\frac{\sqrt3}{4}a^2=0.1277\ \text{nm}^2 .$$

Each cell holds one atom per plane, so four hexagonal atoms belong to each cell of the fault:

$$\text{area}=\frac{N_h}{4}S=\frac{144}{4}\times0.1277\ \text{nm}^2=4.60\ \text{nm}^2,$$

which agrees with the area computed from the cell vectors. The full set of values is in the numerical output.

## How much disorder is allowed

Let no atom move by more than $u$. Every distance then changes by at most $2u$, and so does the mean of the twelve. All contacts survive if the longest possible contact stays below the smallest possible cutoff:

$$d_2+2u<\kappa(d_2-2u)\quad\Longrightarrow\quad u<\frac{\kappa-1}{2(\kappa+1)}d_2 .$$

No new contact appears if

$$\sqrt2d_2-2u>\kappa(d_2+2u)\quad\Longrightarrow\quad u<\frac{\sqrt2-\kappa}{2(\kappa+1)}d_2 .$$

Because $\kappa$ is the midpoint, $\kappa-1=\sqrt2-\kappa=(\sqrt2-1)/2$, and the two conditions coincide. With $\kappa+1=(3+\sqrt2)/2$,

$$u<\frac{\sqrt2-1}{2(3+\sqrt2)}d_2=0.0180\ \text{nm}.$$

The four nearest neighbours stay the nearest if $d_1+2u<d_2-2u$, or $u<(d_2-d_1)/4=0.0372$ nm, which is weaker. The label is therefore certain below 0.0180 nm. This is a sufficient condition, not the point of failure. Among displacements designed to break or create one chosen contact, the smallest that changed a label was 0.0275 nm, in a search with steps of 0.0005 nm; optimising the directions as well lowers this to 0.0273 nm.

Thermal motion has no sharp upper limit, so it must be sampled. In a harmonic crystal of equal atoms the mean square displacement per axis is the average of $\hbar\coth(\hbar\omega/2k_BT)/(2m\omega)$ over all modes, where $\omega$ is the mode frequency. With the Debye spectrum $3\omega^2/\omega_D^3$ this average is

$$\sigma^2=\frac{3\hbar}{2m\omega_D^3}\int_0^{\omega_D}\omega\coth\frac{\hbar\omega}{2k_BT}\,d\omega .$$

A rough Debye temperature of 540 K gives $\sigma=0.0076$ nm at 300 K and 0.0146 nm at 1200 K. Displacements were drawn independently for each atom; in a crystal, neighbours move partly together.

- At 300 K, five samples of the 792 atoms had no unclassified atom.
- At 1200 K, ten samples had 13 unclassified atoms among 7920, or about 0.2%. With so few events the figure is only a rough estimate.

No cubic atom was labelled hexagonal or the reverse, and the fault was recovered as intrinsic in every sample.

Choosing the twelve by distance loses 37% of the hexagonal atoms at 300 K and 69% at 1200 K in these samples; the sampling error is about two points at 300 K and one point at 1200 K. Half of the hexagonal atoms have the intruder at $5d_1/3$. The loss above one half at 1200 K shows that others fail as well. This part is not special to the fault: atoms without the intruder, cubic or hexagonal, are almost never lost at 300 K, but nearly half of them are lost at 1200 K. The path along bonds labels nearly all of the same displaced atoms correctly, so the failures come from the choice of the twelve: more distant atoms have entered the list.

## Beside a real fault in silicon

The model fault is flat, unrelaxed and unbounded. In silicon such a fault can occur as a ribbon between two partial dislocations. Isotropic elasticity gives its width. Let a perfect screw dislocation split into partials of length $b=d_2/\sqrt3$, each at $30^\circ$ to the line. Their screw components are equal, with product $\frac34b^2$; their edge components are opposite, with product $-\frac14b^2$. With shear modulus $\mu$ and Poisson ratio $\nu$, the repulsion per length at separation $w$ balances the fault energy $\gamma$ when

$$\frac{\mu}{2\pi w}\left[\frac34b^2-\frac{b^2}{4(1-\nu)}\right]=\gamma .$$

The bracket equals $b^2(2-3\nu)/[4(1-\nu)]$, so

$$w=\frac{\mu b^2(2-3\nu)}{8\pi\gamma(1-\nu)} .$$

The rough values $\mu=65$ GPa, $\nu=0.22$ and $\gamma=60$ mJ/m² give $w\approx3.6$ nm, or roughly $4w/S\approx110$ hexagonal atoms per nanometre of dislocation if the fault were labelled right up to both partials. Atoms near the cores are lost from this count: an unrelaxed elastic ribbon of this width gives just under 100. Elastic anisotropy is neglected. As a rough gauge of its effect, isotropic shear moduli of 51 and 80 GPa move the width to 2.9 and 4.5 nm. This range is generous: anisotropic elasticity with $C_{11},C_{12},C_{44}=165.7,\,63.9,\,79.6$ GPa and the same $\gamma$ gives 3.4 nm. Since $w\propto1/\gamma$, a small relative error in the fault energy gives a relative error of the same size and opposite sign in the width.

Relaxation at the fault was not computed. It leaves the labels unchanged as long as no atom moves by 0.0180 nm from its ideal site. Uniform strain is a separate matter, since its displacements grow with distance: a stretch of 4% in the fault plane with 3% contraction along the normal left every label unchanged. In the cores of the partials, and beside vacancies, the fourfold network assumed here is distorted or broken. The labels there are not covered by the argument, and an area obtained from the count is uncertain by a strip along each edge of the ribbon.

## Numbers as computed

```
lattice parameter a = 0.543 nm
first neighbour distance d1 = 0.2351 nm
second neighbour distance d2 = 0.3840 nm
double-layer spacing = 0.3135 nm
CNA cutoff / mean second distance = 1.2071
CNA cutoff in ideal silicon = 0.4635 nm
cubic signatures: {(4, 2, 1): 12}
hexagonal signatures: {(4, 2, 1): 6, (4, 2, 2): 6}
random stackings tested = 6
stacking letters with one layer removed: ABCABCBCABC
intrinsic fault by removal: ccccchhcccc
intrinsic fault by shear: ccccchhccccc
extrinsic fault: ccccchchccccc
two twin boundaries in periodic cell: hccccchccccc
atoms in example = 792
hexagonal atoms in example = 144
hexagonal atoms in extrinsic example = 144
recovered normal in rotated frame = [-0.0419  0.6903 -0.7224]
intrinsic layer separation = 1.000 spacings
extrinsic layer separation = 2.000 spacings
gaps between the four hexagonal planes = [0.2351 0.0784 0.2351] nm
surface cell area = 0.1277 nm2
fault area from atom count = 4.5962 nm2
fault area from cell vectors = 4.5962 nm2
third distance near fault = 0.3919 nm
third distance near fault / d2 = 1.0206
third distance in cubic crystal = 0.4502 nm
safe displacement, CNA condition = 0.0180 nm
safe displacement, first-shell condition = 0.0372 nm
smallest adverse displacement that failed = 0.0275 nm
strain tested in plane = 4.0 %
strain tested along normal = -3.0 %
rough Debye temperature = 540 K
atomic mass = 28.085 u
300 K: rms displacement per axis = 0.00761 nm, samples = 5
300 K: unclassified atoms = 0.000 %
300 K: cubic-hexagonal confusions = 0
300 K: hexagonal atoms lost if twelve chosen by distance = 36.7 %
1200 K: rms displacement per axis = 0.01464 nm, samples = 10
1200 K: unclassified atoms = 0.164 %
1200 K: cubic-hexagonal confusions = 0
1200 K: hexagonal atoms lost if twelve chosen by distance = 69.2 %
partial Burgers vector = 0.2217 nm
rough shear modulus = 65 GPa, Poisson ratio = 0.22
rough fault energy = 60 mJ/m2
ribbon width, formula = 3.639 nm
ribbon width, energy minimum = 3.639 nm
ribbon width for 51 and 80 GPa = 2.86 and 4.48 nm
hexagonal atoms per nm of dislocation = 114 per nm
```
